\section*{Leakage error in quasi-static capacitance and the inferred interface-state density}

\section*{Question}

A metal gate on silicon dioxide on p-type silicon forms a capacitor of area $A=0.001\ \mathrm{cm^2}$. The gate voltage $V$ is ramped at a constant rate $R=dV/dt$, and an electrometer reads the current $I$, counted positive into the gate. The apparent capacitance per unit area is defined as
\[
C_{\rm app}=\frac{I}{AR}.
\]
A leakage current $I_L$ also flows into the gate terminal. Its path lies in parallel with the capacitor and does not disturb the charge in the silicon.

Data, chosen as rough typical values: temperature 300 K, $kT/q=25.85$ mV, oxide thickness 10 nm, acceptor density $N_A=10^{16}\ \mathrm{cm^{-3}}$, intrinsic density $n_i=10^{10}\ \mathrm{cm^{-3}}$, relative permittivities 11.7 (Si) and 3.9 (SiO$_2$). The interface-state density is uniform across the gap, $D_{it}=5\times10^{10}\ \mathrm{eV^{-1}cm^{-2}}$. The interface states are neutral in total when the Fermi level at the surface is at midgap, and there is no other flat-band offset.

\begin{enumerate}
\item[(a)] Find how $C_{\rm app}$ differs from the true quasi-static capacitance $C=dQ/dV$, where $Q$ is the gate charge per unit area. State the assumptions.
\item[(b)] Show that for $R=0.1$ V/s an uncorrected leakage of 1 pA shifts the apparent capacitance by $0.01\ \mu\mathrm{F/cm^2}$. What happens if the ramp rate is halved, and if the leakage is ohmic?
\item[(c)] Find the true capacitance and the displacement current when the surface is at midgap. How large is the relative error due to 1 pA?
\item[(d)] The silicon capacitance is known. What interface-state density would be inferred from the uncorrected reading?
\item[(e)] Show how an upward and a downward ramp can be combined to remove the leakage, and say when this fails.
\item[(f)] Judge which neglected effects matter for these numbers.
\end{enumerate}

\section*{Model answers}

\subsection*{(a) The apparent capacitance}

Charge conservation at the gate terminal says that the incoming current either charges the capacitor or leaves through the leakage path:
\begin{equation}
I=A\frac{dQ}{dt}+I_L .
\end{equation}
If the silicon and the interface states stay in equilibrium with the moving gate voltage, $Q$ is a function of $V$ alone. The chain rule then gives
\begin{equation}
\frac{dQ}{dt}=\frac{dQ}{dV}\frac{dV}{dt}=CR,
\qquad I=ACR+I_L .
\end{equation}
Division by $AR$ yields
\begin{equation}
C_{\rm app}=C+\frac{I_L}{AR},
\qquad
\delta\equiv C_{\rm app}-C=\frac{I_L}{AR}. \label{shift}
\end{equation}

The true capacitance has dropped out of the shift. The sign of $\delta$ is that of $I_L/R$: a positive leakage raises the reading on an upward ramp and lowers it on a downward one. The result requires that start-up transients have died out, that $R$ is the rate at the capacitor itself, and that the leakage bypasses the silicon. If $I_L$ depends on bias, its value at the bias in question enters.

\subsection*{(b) The shift for 1 pA}

The product of area and ramp rate is
\[
AR=(10^{-3}\ \mathrm{cm^2})(0.1\ \mathrm{V/s})=10^{-4}\ \mathrm{cm^2\,V/s}.
\]
Since one ampere is one coulomb per second and one farad is one coulomb per volt,
\begin{equation}
\delta=\frac{10^{-12}\ \mathrm{A}}{10^{-4}\ \mathrm{cm^2\,V/s}}
=10^{-8}\ \mathrm{F/cm^2}=0.01\ \mu\mathrm{F/cm^2},
\end{equation}
as was to be shown.

At fixed leakage and area, halving the ramp rate to 0.05 V/s doubles the shift to $0.02\ \mu\mathrm{F/cm^2}$. The displacement current is proportional to $R$, while the leakage is not, so a slow ramp gives the leakage more weight.

A constant leakage moves the whole curve up by the same amount. An ohmic leakage, $I_L=V/R_L$, gives instead
\begin{equation}
\delta(V)=\frac{V}{R_LAR},
\end{equation}
which vanishes at $V=0$ and tilts the curve. Suppose $R_L=4.532\times10^{11}\ \Omega$, so that 1 pA flows at 0.4532 V. At 0.3 V the current is $0.3/(4.532\times10^{11})=0.662$ pA, and the shift is $0.0066\ \mu\mathrm{F/cm^2}$.

These statements were tested by a time-stepped solution of a circuit with a ramped source, a $10^7\ \Omega$ series resistance, the capacitor and the leakage path. The capacitor entered through its charge, found from Poisson's equation and Fermi occupation of the interface states, and through the oxide voltage $Q/C_{ox}$, where $C_{ox}$ is the oxide permittivity over its thickness. No formula for the total, silicon or interface-state capacitance entered the simulation. The constant 1 pA shifted the apparent capacitance by $0.0100\ \mu\mathrm{F/cm^2}$ both at midgap and at 0.3 V, and by $0.0200\ \mu\mathrm{F/cm^2}$ at half the ramp rate. The ohmic path gave $0.0066\ \mu\mathrm{F/cm^2}$ at 0.3 V. The numerical output follows this text.

\subsection*{(c) The true capacitance at midgap}

\emph{Surface potential.} Let $\psi(x)$ be the potential in the silicon relative to the neutral bulk, $\psi_s$ its surface value, and $v_t=kT/q$. The hole density is $N_Ae^{-\psi/v_t}$. At midgap the surface hole density equals $n_i$, so $N_Ae^{-\psi_s/v_t}=n_i$ and
\begin{equation}
\psi_s=\phi_B=v_t\ln\frac{N_A}{n_i}
=(0.02585\ \mathrm{V})\ln 10^6=0.357\ \mathrm{V}.
\end{equation}

\emph{Silicon charge.} Electrons are neglected here; part (f) gives their share. With holes and ionized acceptors, Poisson's equation reads
\[
\frac{d^2\psi}{dx^2}=\frac{qN_A}{\varepsilon_s}\left(1-e^{-\psi/v_t}\right).
\]
Multiply by $2\,d\psi/dx$. The left side becomes the derivative of $(d\psi/dx)^2$, and the right side can be integrated over $\psi$. In the bulk both $\psi$ and its slope vanish, so at the surface
\[
\left(\frac{d\psi}{dx}\right)^2_s=\frac{2qN_A}{\varepsilon_s}
\left(\psi_s-v_t+v_te^{-\psi_s/v_t}\right).
\]
At midgap the exponential is $n_i/N_A=10^{-6}$ and may be dropped. By Gauss's law the magnitude of the silicon charge per area is $\varepsilon_s$ times the surface field:
\begin{equation}
Q_s=\sqrt{2q\varepsilon_sN_A(\psi_s-v_t)} .
\end{equation}
Differentiation gives the silicon capacitance
\begin{equation}
C_s=\frac{dQ_s}{d\psi_s}=\frac{q\varepsilon_sN_A}{Q_s}
=\sqrt{\frac{q\varepsilon_sN_A}{2(\psi_s-v_t)}}
=0.0500\ \mu\mathrm{F/cm^2}.
\end{equation}

\emph{Interface states.} When $\psi_s$ rises by $d\psi_s$, the bands at the surface move down by $q\,d\psi_s$ relative to the Fermi level. An additional $D_{it}\,d\psi_s$ states per area fill with electrons, with $D_{it}$ per eV and $d\psi_s$ in volts. The gate must supply the balancing positive charge $qD_{it}\,d\psi_s$, so
\begin{equation}
C_{it}=qD_{it}=(1.602\times10^{-19})(5\times10^{10})\ \mathrm{F/cm^2}
=0.0080\ \mu\mathrm{F/cm^2}.
\end{equation}
The states are neutral in total at midgap, yet they contribute to the capacitance, which measures the change of charge.

\emph{Series connection.} The gate voltage is shared between silicon and oxide, $V=\psi_s+Q/C_{ox}$. Differentiating with respect to $Q$ and using $dQ/d\psi_s=C_s+C_{it}$,
\begin{equation}
\frac1C=\frac{dV}{dQ}=\frac1{C_{ox}}+\frac1{C_s+C_{it}} . \label{series}
\end{equation}
The oxide capacitance, permittivity over thickness, is $C_{ox}=0.3453\ \mu\mathrm{F/cm^2}$. Hence
\[
C=\frac{0.3453\times0.0580}{0.3453+0.0580}\ \mu\mathrm{F/cm^2}
=0.0497\ \mu\mathrm{F/cm^2}.
\]
Since $Q=Q_s$ at midgap, the gate bias there is $V=\phi_B+Q_s/C_{ox}=0.453$ V, of which 0.096 V falls across the oxide.

\emph{Currents.} The displacement current is
\[
ACR=(10^{-4})(4.97\times10^{-8})\ \mathrm{A}=4.97\ \mathrm{pA}.
\]
With 1 pA of leakage the meter reads 5.97 pA, and the apparent capacitance is $0.0597\ \mu\mathrm{F/cm^2}$. The error relative to the true capacitance is $1/4.97=20\%$. Relative to $C_{ox}$ the same shift is about 3\%, so it is much less visible where the curve approaches the oxide capacitance.

\subsection*{(d) The false interface-state density}

Solve (\ref{series}) for the interface-state term:
\[
\frac1{C_s+C_{it}}=\frac1C-\frac1{C_{ox}}=\frac{C_{ox}-C}{C_{ox}C},
\qquad
qD_{it}=\frac{C_{ox}C}{C_{ox}-C}-C_s .
\]
Replacing $C$ by $C+\delta$ while $C_s$ and $C_{ox}$ are held fixed changes the result by
\begin{align}
q\,\Delta D_{it}
&=\frac{C_{ox}(C+\delta)}{C_{ox}-C-\delta}-\frac{C_{ox}C}{C_{ox}-C}\nonumber\\
&=C_{ox}\,\frac{(C+\delta)(C_{ox}-C)-C(C_{ox}-C-\delta)}
{(C_{ox}-C-\delta)(C_{ox}-C)} .
\end{align}
In the numerator the terms $C(C_{ox}-C)$ cancel. What remains is $\delta(C_{ox}-C)+C\delta=\delta C_{ox}$, so
\begin{equation}
q\,\Delta D_{it}=\frac{C_{ox}^2\,\delta}{(C_{ox}-C)(C_{ox}-C-\delta)} . \label{derr}
\end{equation}

For the example, in $\mu\mathrm{F/cm^2}$,
\[
q\,\Delta D_{it}=\frac{(0.3453)^2(0.0100)}{(0.2956)(0.2856)}=0.0141 .
\]
Division by $q$ gives $\Delta D_{it}=8.8\times10^{10}\ \mathrm{eV^{-1}cm^{-2}}$. The inferred density is therefore $(5.0+8.8)\times10^{10}=1.38\times10^{11}\ \mathrm{eV^{-1}cm^{-2}}$, about 2.8 times the true one. A 20\% error in capacitance has become a 176\% error in $D_{it}$, because $D_{it}$ is found as a small difference between two larger capacitances.

Two limits help to read (\ref{derr}). If $C$ and $|\delta|$ are both much smaller than $C_{ox}$, then $\Delta D_{it}\approx\delta/q$. For the example this gives $6.2\times10^{10}\ \mathrm{eV^{-1}cm^{-2}}$, about 30\% below the full result, because $C/C_{ox}$ is not small enough to be neglected. If instead $C+\delta$ approaches $C_{ox}$ from below, as can happen towards accumulation, the error grows without bound and the extraction loses its meaning.

On a downward ramp with the same leakage, $\delta=-0.0100\ \mu\mathrm{F/cm^2}$, and
\[
q\,\Delta D_{it}=-\frac{(0.3453)^2(0.0100)}{(0.2956)(0.3056)}\ \mu\mathrm{F/cm^2}
=-0.0132\ \mu\mathrm{F/cm^2},
\]
or $-8.2\times10^{10}\ \mathrm{eV^{-1}cm^{-2}}$ in density. The inferred value would be $-3.2\times10^{10}\ \mathrm{eV^{-1}cm^{-2}}$. A density cannot be negative, so such a result shows that the input data are wrong or that the equilibrium assumption has failed.

\subsection*{(e) Two ramps}

Let $R>0$ denote the magnitude of the ramp rate, and compare the two currents at the same bias. If the leakage depends on bias only,
\[
I_{\rm up}=ACR+I_L,\qquad I_{\rm down}=-ACR+I_L .
\]
Subtraction and addition give
\begin{equation}
C=\frac{I_{\rm up}-I_{\rm down}}{2AR},\qquad
I_L=\frac{I_{\rm up}+I_{\rm down}}2 .
\end{equation}
In the simulated ramps with the ohmic path of part (b), the midgap currents are 5.97 pA and $-3.97$ pA. They yield
\[
C=\frac{5.97+3.97}{2}\,\frac{10^{-12}\ \mathrm A}{10^{-4}\ \mathrm{cm^2\,V/s}}
=0.0497\ \mu\mathrm{F/cm^2},
\qquad
I_L=\frac{5.97-3.97}{2}\ \mathrm{pA}=1.00\ \mathrm{pA},
\]
in agreement with part (c) and with the leakage put in.

The method fails if the leakage drifts between the ramps. With values $I_{L1}$ and $I_{L2}$ on the two ramps, the error left in $C$ is $(I_{L1}-I_{L2})/(2AR)$. It also fails if the capacitor charge depends on the direction of the ramp, for then the two measurements do not share the same $C$.

A stray capacitance $C_p$ between the measured terminals is not removed either. Its current $C_pR$ reverses with the ramp, exactly as the wanted signal does, and it adds $C_p/A$ to the result. A rough 1 pF gives $10^{-12}/10^{-3}\ \mathrm{F/cm^2}=0.001\ \mu\mathrm{F/cm^2}$, a tenth of the leakage shift and 2\% of the true capacitance. It has to be measured separately and subtracted.

\subsection*{(f) Neglected effects and the real device}

\emph{Response of the interface states.} Consider a state at midgap that exchanges holes with the valence band. With capture cross-section $\sigma$ and thermal velocity $v$, its electron occupation $f$ obeys
\[
\frac{df}{dt}=\sigma v\left[(1-f)p_1-fp_s\right]
=\sigma v\,p_1-\sigma v(p_1+p_s)f .
\]
Here $p_s$ is the surface hole density, and $p_1$ is its value when the Fermi level is at the state. Both equal $n_i$ at midgap, so the relaxation time is $\tau=1/(2\sigma vn_i)$. For rough values $\sigma=10^{-16}\ \mathrm{cm^2}$ and $v=10^7$ cm/s this is 50 ms. The gate moves by 5 mV in that time. The surface hole density falls by a factor $e$ for each $kT/q=25.85$ mV of surface potential, so the lag grows during an upward ramp. With hole exchange alone, this growth lowers $C_{it}$ at midgap by a fraction of at most about $5/25.85\approx0.2$, or $0.002\ \mu\mathrm{F/cm^2}$. That is small beside the leakage shift, but not negligible when $D_{it}$ is extracted. A downward ramp that starts beyond midgap can deviate much more, because the electrons trapped there then wait for holes to return. With hole exchange alone and these values of $\sigma$ and $v$, the capacitance read at midgap is too large by about $0.003\ \mu\mathrm{F/cm^2}$ for a start at 0.6 V and by about $0.01\ \mu\mathrm{F/cm^2}$, as much as the leakage shift, for a start at 0.9 V. Electron exchange with the conduction band, left out here, can reduce both deviations. The downward-ramp numbers in parts (d) and (e) therefore describe states that stay in equilibrium; for states as slow as these that exchange holes only, the two ramps need not share the same $C$. A slower ramp would reduce this lag but increase the leakage error.

\emph{Minority carriers.} At midgap, electrons contribute a share of about $10^{-6}$ to $C_s$. Strong inversion is different. There the added gate charge must be balanced by new electrons. Well into strong inversion, where $C$ approaches $C_{ox}$, this requires a current density close to $C_{ox}R=34.5\ \mathrm{nA/cm^2}$. Thermal generation at the rate $n_i/\tau_g$ throughout a depletion layer of width $W=\varepsilon_s/C_s=207$ nm would supply $qn_iW/\tau_g=3.3\ \mathrm{nA/cm^2}$ for a rough lifetime $\tau_g=10\ \mu$s. For a layer of this width this is an upper estimate, since the full rate is reached only where both carrier densities are below $n_i$. The layer is wider in inversion, by a factor of about 1.4 at $\psi_s=2\phi_B$, but this does not close the tenfold gap. The interface states themselves, with the above $\sigma$ and $v$ for both carriers, can generate at most a further $(\pi/2)\,q\sigma vn_iD_{it}v_t\approx3\ \mathrm{nA/cm^2}$, and only while the surface is depleted of both carriers; this does not close the gap either. If generation in the depletion layer is the only source of electrons, the equilibrium model therefore fails well into strong inversion in the dark at this lifetime and ramp rate.

\emph{Edge spreading.} For a circular gate of radius $r=\sqrt{A/\pi}$, widening the depleted region by $W$ all round increases its area by a fraction of about $2W/r=0.23\%$. This is small beside the 20\% leakage error.

\emph{Tunnelling and breakdown.} The oxide field at midgap is $0.096\ \mathrm V/10\ \mathrm{nm}=0.096$ MV/cm, far below a rough breakdown field of 10 MV/cm. For a barrier of 3.1 eV and a tunnelling mass of 0.42 electron masses, both rough, a semiclassical estimate with an electron supply as generous as that of a metal gives about $10^{-30}$ of the assumed leakage. This is an upper estimate, since at positive gate bias the electrons would come from the silicon surface, where they are far fewer. Ideal tunnelling thus cannot provide the 1 pA at this bias. Surface paths, cables or an electrometer offset are possible sources that bypass the silicon.

\emph{Comparison with real capacitors.} The example assumes a small leakage outside the silicon. A thinner oxide can break this assumption: oxides of about 2 to 3 nm can conduct noticeably by tunnelling, with a current that rises with bias. In terms of the leakage density $J_L=I_L/A$, the shift is $J_L/R$: the example has $1\ \mathrm{nA/cm^2}$, whereas $100\ \mathrm{nA/cm^2}$ at the same ramp rate would give $1\ \mu\mathrm{F/cm^2}$, about three times the oxide capacitance of the example and comparable with the $1.15\ \mu\mathrm{F/cm^2}$ of a 3 nm oxide. If such a current also passes through the silicon and disturbs its carrier densities, $C$ itself changes, and subtracting $I_L$ no longer restores the equilibrium curve.

\section*{Computed results}
\begin{verbatim}
gate area: 0.001 cm2
ramp rate: 0.10 V/s
leakage current: 1.00 pA
area times ramp rate: 1.0e-04 cm2 V/s
shift, formula: 0.01000 uF/cm2
shift, simulated at midgap: 0.01000 uF/cm2
shift, simulated at 0.3 V: 0.01000 uF/cm2
shift, simulated at 0.05 V/s: 0.02000 uF/cm2
temperature: 300 K; kT/q: 25.85 mV
oxide thickness: 10 nm
doping: 1.0e+16 cm^-3; n_i (rough): 1.0e+10 cm^-3
relative permittivity Si, SiO2: 11.7, 3.9
true D_it: 5.00e+10 eV^-1 cm^-2
phi_B: 0.3572 V
gate bias at midgap: 0.4532 V
C_ox: 0.3453 uF/cm2
C_s at midgap: 0.0500 uF/cm2
q D_it: 0.00801 uF/cm2
true C at midgap, formula: 0.04970 uF/cm2
true C at midgap, simulated: 0.04971 uF/cm2
apparent C with leakage: 0.05971 uF/cm2
displacement current: 4.970 pA
relative error of C: 20.1 %
error of D_it, formula: 8.815e+10 eV^-1 cm^-2
D_it inferred without leakage: 5.002e+10 eV^-1 cm^-2
D_it inferred with leakage: 1.382e+11 eV^-1 cm^-2
ohmic leakage resistance: 4.532e+11 ohm
ohmic shift at 0.3 V, up: 0.00662 uF/cm2
ohmic shift at midgap, down: -0.01001 uF/cm2
up-ramp current at midgap: 5.970 pA
down-ramp current at midgap: -3.970 pA
C from two ramps: 0.04970 uF/cm2
leakage from two ramps: 1.0002 pA
series resistance in simulation: 1.0e+07 ohm
stray capacitance (rough): 1.0 pF
shift from stray capacitance: 0.0010 uF/cm2
depletion width: 207 nm
edge spreading, 2 width/radius: 0.23 %
trap cross-section (rough): 1e-16 cm2
thermal velocity (rough): 1e+07 cm/s
midgap trap response time: 50 ms
gate-voltage change in that time: 5.0 mV
minority share of C_s at midgap: 1.0e-06
generation lifetime (rough): 10 us
generation current density: 3.32 nA/cm2
needed in strong inversion: 34.53 nA/cm2
oxide field at midgap: 0.096 MV/cm
breakdown field (rough): 10 MV/cm
barrier, mass (rough): 3.1 eV, 0.42 m_e
log10(tunnelling estimate/leakage): -30
\end{verbatim}
